# Largest barrier thickness that leaves a polar heterojunction channel empty: verification in Python

```python
"""Largest barrier thickness that leaves a polar heterojunction channel empty.

Result under test, in atomic units:
    d_c = eps * (phi - offset) / (4 pi sigma)
phi    : conduction edge above the Fermi level at the gate metal
offset : drop of the conduction edge from barrier to channel layer
sigma  : net positive polarization sheet density at the interface
eps    : relative permittivity of both layers
The independent road is a grid solution of Poisson's equation with
zero-temperature Thomas-Fermi electrons and zero field deep in the channel.
Program units are eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants, angstrom, centi, nano
from scipy.linalg import solve_banded

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] / angstrom
COULOMB = HARTREE * BOHR              # e^2/(4 pi eps0), eV angstrom
HBAR2_OVER_M = HARTREE * BOHR**2      # hbar^2/electron mass, eV angstrom^2
MASS = 0.2                            # effective mass / electron mass


def solve_stack(d, sigma, eps, phi, offset, bias=0.0,
                mass=MASS, h=0.25, depth=400.0):
    """Return electron sheet density and channel edge at the interface."""
    n_barrier = 10
    n_channel = int(round(depth / h))
    widths = np.r_[np.full(n_barrier, d / n_barrier),
                   np.full(n_channel, h)]
    g = eps / widths
    size = len(widths)
    interface = n_barrier - 1         # the gate node is not an unknown
    diagonal = g.copy()
    diagonal[:-1] += g[1:]            # last node: zero outgoing field
    volume = np.zeros(size)
    volume[interface:] = h
    volume[interface] = volume[-1] = h / 2
    strength = 4 * np.pi * COULOMB
    source = np.zeros(size)
    source[interface] = strength * sigma
    source[0] -= g[0] * (phi - bias)
    prefactor = (2 * mass / HBAR2_OVER_M)**1.5 / (3 * np.pi**2)
    energy = np.zeros(size)
    for _ in range(200):
        below = np.maximum(offset - energy, 0.0)
        density = prefactor * below**1.5
        slope = -1.5 * prefactor * np.sqrt(below)
        residual = diagonal * energy + source - strength * density * volume
        residual[:-1] -= g[1:] * energy[1:]
        residual[1:] -= g[1:] * energy[:-1]
        bands = np.zeros((3, size))
        bands[0, 1:] = -g[1:]
        bands[1] = diagonal - strength * slope * volume
        bands[2, :-1] = -g[1:]
        step = solve_banded((1, 1), bands, -residual)
        energy += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    below = np.maximum(offset - energy, 0.0)
    sheet = np.sum(prefactor * below**1.5 * volume)
    return sheet, energy[interface] - offset


def onset(has_electrons, low, high):
    """Bisect between an empty and an occupied channel."""
    assert not has_electrons(low) and has_electrons(high)
    for _ in range(36):
        middle = (low + high) / 2
        if has_electrons(middle):
            high = middle
        else:
            low = middle
    return (low + high) / 2


def critical_thickness(sigma, eps, phi, offset):
    sigma_au = sigma * BOHR**2
    return eps * (phi - offset) / HARTREE / (4 * np.pi * sigma_au) * BOHR


sigma = 1.4e13 * (angstrom / centi)**2
eps, phi, offset = 9.0, 1.0, 0.35
stack = (sigma, eps, phi, offset)
d_c = critical_thickness(*stack)
barrier_slope = 4 * np.pi * COULOMB * sigma / eps

# Thickness at which electrons first appear, for several parameter sets.
cases = [stack, (sigma, eps, phi, 0.0), (0.9e-3, 10.5, 0.8, 0.3)]
grid_thickness = []
for case in cases:
    found = onset(lambda d: solve_stack(d, *case)[0] > 0, 1.0, 90.0)
    assert abs(found - critical_thickness(*case)) < 1e-5
    grid_thickness.append(found)

# The onset must not depend on the effective mass.
heavy = onset(lambda d: solve_stack(d, *stack, mass=1.0)[0] > 0, 1.0, 90.0)
assert abs(heavy - d_c) < 1e-5

# Gate bias at which electrons first appear, below and above d_c.
thin, thick = 15.0, 40.0
thresholds = []
for d in (thin, thick):
    found = onset(lambda v: solve_stack(d, *stack, bias=v)[0] > 0, -1.0, 1.0)
    assert abs(found - (phi - offset - barrier_slope * d)) < 1e-6
    thresholds.append(found)
assert thresholds[0] > 0 > thresholds[1]

# Empty thin barrier, and electron density of the thick one.
thin_density, thin_edge = solve_stack(thin, *stack)
assert thin_density == 0
assert abs(thin_edge - (phi - offset - barrier_slope * thin)) < 1e-7
density, edge = solve_stack(thick, *stack)
upper_bound = sigma * (1 - d_c / thick)
edge_term = eps * (-edge) / (4 * np.pi * COULOMB * thick)
assert edge < 0 and 0 < density < upper_bound
assert abs(density - (upper_bound - edge_term)) < 1e-6 * sigma
fine_density, fine_edge = solve_stack(thick, *stack, h=0.125, depth=800.0)
assert abs(fine_density / density - 1) < 2e-3   # grid and depth error
assert abs(fine_edge / edge - 1) < 2e-3

print(f"polarization sheet density: {sigma:.2e} angstrom^-2")
print(f"relative permittivity: {eps:.1f} (no unit)")
print(f"gate barrier: {phi:.2f} eV")
print(f"band offset: {offset:.2f} eV")
print(f"gate barrier minus offset: {phi - offset:.2f} eV")
print(f"hartree times bohr: {COULOMB:.4f} eV angstrom")
print(f"barrier slope F: {barrier_slope:.5f} eV/angstrom")
print(f"critical thickness, formula: {d_c:.2f} angstrom")
print(f"critical thickness, converted: {d_c * angstrom / nano:.2f} nm")
print(f"critical thickness, grid: {grid_thickness[0]:.2f} angstrom")
print(f"thickness if offset ignored: {grid_thickness[1]:.2f} angstrom")
print(f"thin barrier: {thin:.1f} angstrom")
print(f"thin barrier, onset bias energy: {thresholds[0]:.3f} eV")
print(f"thick barrier: {thick:.1f} angstrom")
print(f"thick barrier, onset bias energy: {thresholds[1]:.3f} eV")
print(f"effective mass: {MASS:.1f} electron masses")
print(f"thick barrier, electron density: {density:.2e} angstrom^-2")
print(f"thick barrier, upper bound: {upper_bound:.2e} angstrom^-2")
print(f"thick barrier, edge below Fermi level: {-edge:.3f} eV")
print("OK")
```

Running it gives:

```
polarization sheet density: 1.40e-03 angstrom^-2
relative permittivity: 9.0 (no unit)
gate barrier: 1.00 eV
band offset: 0.35 eV
gate barrier minus offset: 0.65 eV
hartree times bohr: 14.3996 eV angstrom
barrier slope F: 0.02815 eV/angstrom
critical thickness, formula: 23.09 angstrom
critical thickness, converted: 2.31 nm
critical thickness, grid: 23.09 angstrom
thickness if offset ignored: 35.53 angstrom
thin barrier: 15.0 angstrom
thin barrier, onset bias energy: 0.228 eV
thick barrier: 40.0 angstrom
thick barrier, onset bias energy: -0.476 eV
effective mass: 0.2 electron masses
thick barrier, electron density: 3.97e-04 angstrom^-2
thick barrier, upper bound: 5.92e-04 angstrom^-2
thick barrier, edge below Fermi level: 0.157 eV
OK
```
